\section*{Esaki-Tsu drift velocity in a superlattice miniband and its thermal reduction, part 1}

(Sections cited here and not found follow in the second part.)

\section{Electrons that start at the miniband bottom}

\subsection*{A velocity that ignores a tenfold field}

Take a superlattice of period 10 nm whose lowest miniband is 40 meV wide, with electrons that scatter on average every 0.20 ps, at 100 K. In a field of 1 kV/cm they drift at 62.9 km/s. In a field of 10 kV/cm they drift at 67.1 km/s. Ten times the force gives 7 per cent more velocity. The two fields do not lie on a plateau: between them, at 3.29 kV/cm, the velocity reaches 113.0 km/s. It rises with the field, passes a maximum and falls.

These are results of a model with round parameters, not data for a particular material. Two questions follow. Why does a stronger force eventually produce a slower drift? And how does temperature enter, given that the same maximum is 141.7 km/s at 30 K but 54.8 km/s at 300 K? I begin with one electron and no scattering, then add collisions that leave the electron at the miniband bottom. The thermal gas comes in the second half.

\subsection*{The band and the sign convention}

Let $n$ number the wells, $d$ be the period and $c_n$ the amplitude in well $n$. Neighbouring wells are coupled by a matrix element $-\Delta/4$, and energies are measured from the level of an isolated well. For $c_n=e^{iknd}$,
\begin{equation}
E(k)=-\frac{\Delta}{4}\left(e^{ikd}+e^{-ikd}\right)
=-\frac{\Delta}{2}\cos kd .
\label{eq:band}
\end{equation}
The energy runs from $-\Delta/2$ at $k=0$ to $+\Delta/2$ at $kd=\pi$, so $\Delta$ is the full width. Other minibands are left out. This requires a gap above the miniband so wide that neither the field nor the temperature carries electrons across it. The pure cosine also requires wells coupled so weakly that only nearest neighbours matter.

Here $e>0$ is the elementary charge and $F>0$ the magnitude of the field. The $x$ axis points along the force on the electron, so that force is $+eF$. The electric field itself points along $-x$, because the electron is negative. With this choice the drift velocity is positive and no minus sign has to be carried along.

\subsection*{Motion without collisions}

The force adds the potential energy $-eFnd$ in well $n$. The Schr\"odinger equation of the chain is
\begin{equation}
i\hbar\dot c_n=-\frac{\Delta}{4}(c_{n+1}+c_{n-1})-eFnd\,c_n .
\label{eq:chain}
\end{equation}
Try a Bloch wave with a moving wave number, $c_n=\exp[ik(t)nd-i\vartheta(t)]$. The left side becomes
\begin{equation}
i\hbar\left(i\dot k nd-i\dot\vartheta\right)c_n
=\left(-\hbar\dot k nd+\hbar\dot\vartheta\right)c_n ,
\end{equation}
while the right side is $[E(k)-eFnd]c_n$. The terms proportional to $n$ and those independent of $n$ must agree separately:
\begin{equation}
\hbar\dot k=eF,\qquad \hbar\dot\vartheta=E(k(t)) .
\label{eq:accel}
\end{equation}
The first equation integrates to
\begin{equation}
k(t)d=k_0d+wt,\qquad w=\frac{eFd}{\hbar}.
\label{eq:bloch}
\end{equation}
Since $kd$ and $kd+2\pi$ describe the same state, the motion repeats with the angular frequency $w$, the Bloch frequency.

An electron with a position is a packet of such waves with a narrow spread of $k_0$. Its centre is where the phase $k(t)x-\vartheta(t)$ is stationary with respect to $k_0$. Because $\partial k(t)/\partial k_0=1$, a packet that starts at the origin has
\begin{equation}
x(t)=\frac{\partial\vartheta}{\partial k_0}
=\int_0^t\frac{1}{\hbar}\frac{dE}{dk}\bigg|_{k(t')}dt' .
\end{equation}
The integrand is the velocity,
\begin{equation}
v(k)=\frac{1}{\hbar}\frac{dE}{dk}
=\frac{\Delta d}{2\hbar}\sin kd\equiv v_0\sin kd,
\qquad v_0=\frac{\Delta d}{2\hbar}.
\label{eq:velocity}
\end{equation}
Inserting $k(t)$ and integrating the sine gives
\begin{equation}
x(t)=\frac{v_0}{w}\left[\cos k_0d-\cos(k_0d+wt)\right],
\qquad \frac{v_0}{w}=\frac{\Delta d}{2\hbar}\,\frac{\hbar}{eFd}
=\frac{\Delta}{2eF}.
\label{eq:excursion}
\end{equation}
The bracket varies over a range of 2, so the electron swings over a full distance $\Delta/(eF)$. Energy conservation says the same: the electron can gain at most the miniband width from the field, and it gains $eF$ per unit length. A stronger field makes the swing faster and shorter. Without collisions there is no drift at all, because the average of the velocity over a period vanishes.

\subsection*{Two limits of the collision-free motion}

For short times, $wt\ll1$, and a start at $k_0=0$, the expansion $1-\cos wt\approx w^2t^2/2$ gives
\begin{equation}
x\approx\frac{v_0w}{2}t^2=\frac{\Delta d^2eF}{4\hbar^2}t^2
=\frac{eF}{2m^*}t^2,\qquad m^*=\frac{2\hbar^2}{\Delta d^2}.
\label{eq:mass}
\end{equation}
This is a free particle of mass $m^*$. The same mass follows from the curvature of the band at its bottom, $\hbar^2/m^*=d^2E/dk^2=\Delta d^2/2$. In the example $m^*$ is 0.038 electron masses. This limits the materials the example can stand for. In a host with a parabolic band, the periodic potential can only make the electron at the bottom of the lowest miniband heavier, so the host must have a smaller mass than this. GaAs, with 0.067 electron masses, does not qualify: there even free motion up to $kd=\pi$ spans only 56 meV, and a miniband 40 meV wide is far from a cosine. A lighter host is necessary but not sufficient. For square barriers in a parabolic host of mass 0.023, with the same period and width, the mass at the miniband bottom is still 0.046 and the second harmonic of $E(k)$ is 5 per cent of the first, which lowers the 100 K peak velocity from 113 to about 106 km/s.

The second limit concerns the packet. Equation \eqref{eq:excursion} was obtained for a narrow spread of $k_0$, and a real packet has a finite one. Take the amplitudes $c_n\propto e^{-n^2/4s^2}$, multiplied by $e^{ik_0nd}$, with $s$ counted in periods. The average of $\cos kd$ over the packet involves the products of neighbouring amplitudes. From
\begin{equation}
n^2+(n+1)^2=2\left(n+\tfrac12\right)^2+\tfrac12
\end{equation}
each product equals $e^{-(n+1/2)^2/2s^2}\,e^{-1/8s^2}$. For a wide packet the sum over $n$ of the first factor equals the normalization sum, so every cosine in \eqref{eq:excursion} is reduced by $e^{-1/8s^2}\approx1-1/(8s^2)$.

A numerical test used $s=8$, $k_0d=0.6$ and $eFd=0.1\Delta$ on a chain whose Hamiltonian was diagonalized. The predicted relative reduction is $1/512\approx0.0020$. At half a Bloch period, \eqref{eq:excursion} gives a displacement of $10\cos0.6=8.25$ periods, so the packet should fall short by $8.25\times0.0020\approx0.016$ periods. Of the five times compared, half a Bloch period showed the largest deviation, 0.0161 periods. The moving wave number and the group velocity therefore describe the quantum packet, with a discrepancy of the size its width explains.

\subsection*{Collisions, first in the simplest form}

Now let collisions occur at random with a constant rate $1/\tau$, independent of $k$, of the field and of the time since the last collision. Let each collision put the electron back at $k=0$, at rest at the miniband bottom. This describes a cold system in which one event removes both the momentum and the energy gained from the field.

The probability $P(t)$ of surviving a time $t$ without a collision obeys $dP/dt=-P/\tau$ with $P(0)=1$, hence $P=e^{-t/\tau}$. Look at an electron at an arbitrary moment. Its last collision took place between $t$ and $t+dt$ earlier with the probability $(dt/\tau)e^{-t/\tau}$: a collision in that interval, and none since. The electron then has the velocity $v(t)=v_0\sin wt$. The drift velocity is the average
\begin{equation}
v_d=\int_0^\infty\frac{dt}{\tau}\,e^{-t/\tau}v(t).
\label{eq:average}
\end{equation}
There is a second way to write it. Since $e^{-t/\tau}/\tau=-\frac{d}{dt}e^{-t/\tau}$, integration by parts gives
\begin{equation}
v_d=-\left[e^{-t/\tau}v(t)\right]_0^\infty
+\int_0^\infty e^{-t/\tau}\frac{dv}{dt}\,dt
=\int_0^\infty e^{-t/\tau}\frac{dv}{dt}\,dt .
\label{eq:gains}
\end{equation}
The boundary term vanishes at infinity through the exponential and at zero because $v(0)=0$. In this form each gain of velocity counts with the probability that the electron survives to make it.

With $dv/dt=v_0w\cos wt$ one integral is needed. The complex exponential supplies it together with its partner:
\begin{equation}
\int_0^\infty e^{-t/\tau}e^{iwt}dt=\frac{1}{1/\tau-iw}
=\frac{\tau}{1-iw\tau}=\frac{\tau(1+iw\tau)}{1+w^2\tau^2}.
\label{eq:complex}
\end{equation}
The last step multiplies numerator and denominator by $1+iw\tau$. The real and imaginary parts are
\begin{align}
\int_0^\infty e^{-t/\tau}\cos wt\,dt&=\frac{\tau}{1+w^2\tau^2},
\label{eq:cosint}\\
\int_0^\infty e^{-t/\tau}\sin wt\,dt&=\frac{w\tau^2}{1+w^2\tau^2}.
\label{eq:sinint}
\end{align}
Putting \eqref{eq:cosint} into \eqref{eq:gains} gives the Esaki-Tsu drift velocity,
\begin{equation}
v_d=\frac{\Delta d}{2\hbar}\,\frac{w\tau}{1+w^2\tau^2}.
\label{eq:cold}
\end{equation}
Using \eqref{eq:sinint} in \eqref{eq:average} gives the same, as it must. Numerical quadrature of the survival integral at $w\tau=0.3$, 1 and 4 also agrees with \eqref{eq:cold}.

\subsection*{Limits of the cold result}

For $w\tau\ll1$ the denominator is close to 1 and
\begin{equation}
v_d\approx\frac{\Delta d}{2\hbar}\,\frac{eFd\tau}{\hbar}
=\frac{e\tau}{m^*}F .
\end{equation}
This is the Drude law with the mass \eqref{eq:mass}. Collisions interrupt the motion long before the electron notices that the band has a top.

For $w\tau\gg1$ the 1 in the denominator can be dropped:
\begin{equation}
v_d\approx\frac{\Delta d}{2\hbar w\tau}=\frac{\Delta}{2eF\tau}.
\label{eq:highfield}
\end{equation}
Here the electron completes many oscillations between collisions. A collision finds it at a random point of its swing, on average half the full excursion $\Delta/(eF)$ away from where it started. It thus advances by $\Delta/(2eF)$ per time $\tau$, which is \eqref{eq:highfield}. Collisions have changed their role. At low field they limit the current; at high field they carry it, and a shorter $\tau$ would increase the drift.

Between these limits write $\theta=w\tau$ and $g(\theta)=\theta/(1+\theta^2)$. Then
\begin{equation}
\frac{dg}{d\theta}=\frac{(1+\theta^2)-\theta\cdot2\theta}{(1+\theta^2)^2}
=\frac{1-\theta^2}{(1+\theta^2)^2}.
\label{eq:slope}
\end{equation}
The slope is positive below $\theta=1$ and negative above. The maximum is $g(1)=1/2$, so the cold peak velocity is $\Delta d/(4\hbar)$, independent of $\tau$. Beyond it the differential velocity $dv_d/dF$ is negative. A uniform field is assumed throughout. Whether a sample keeps its field uniform in that range is a separate question, which this calculation does not answer.

\subsection*{Numbers for the cold case}

The level width associated with the scattering time is $\hbar/\tau=3.29$ meV. The peak condition $w\tau=1$ means $eFd=\hbar/\tau$, so the potential drop per period is 3.29 mV and
\begin{equation}
F_{\rm peak}=\frac{\hbar}{e\tau d}=\frac{3.29\ \text{mV}}{10\ \text{nm}}
=3.29\ \text{kV/cm}.
\end{equation}
The velocity scale can be found from the same width:
\begin{equation}
v_0=\frac{\Delta}{2\hbar/\tau}\,\frac{d}{\tau}
=\frac{40}{2\times3.291}\times50\ \text{km/s}=304\ \text{km/s},
\end{equation}
because 10 nm in 0.20 ps is 50 km/s. The cold peak velocity is half of this, 152 km/s.

The formula for $g$ also accounts for the opening pair of fields. Replacing $\theta$ by $1/\theta$ gives
\begin{equation}
g(1/\theta)=\frac{1/\theta}{1+1/\theta^2}=\frac{\theta}{\theta^2+1}=g(\theta).
\end{equation}
Two fields whose values of $w\tau$ multiply to 1 produce the same velocity. For 1 and 10 kV/cm the values are 0.304 and 3.039, with the product 0.92. The velocities are therefore nearly equal, one on the rising side and one on the falling side of the maximum. What the cold result does not give is their size at 100 K: the peak there is 113 km/s, not 152 km/s.

\section{From a cold start to a thermal gas}

\subsection*{What is carried over}

The miniband is $E(k)=-(\Delta/2)\cos kd$, with width $\Delta$ and period $d$. The force on an electron is $+eF$ along $x$, and between collisions $kd$ grows at the Bloch frequency $w=eFd/\hbar$. The velocity is $v=v_0\sin kd$ with $v_0=\Delta d/(2\hbar)$, and the mass at the miniband bottom is $m^*=2\hbar^2/(\Delta d^2)$. Collisions occur at the constant rate $1/\tau$. Electrons restarted at $k=0$ drift with $v_d=v_0w\tau/(1+w^2\tau^2)$. The two integrals needed again are
\begin{equation}
\int_0^\infty\!\frac{dt}{\tau}e^{-t/\tau}\cos wt=\frac{1}{1+w^2\tau^2},
\quad
\int_0^\infty\!\frac{dt}{\tau}e^{-t/\tau}\sin wt=\frac{w\tau}{1+w^2\tau^2}.
\label{eq:twoint}
\end{equation}

For electrons that every collision returns to the miniband bottom, the drift velocity rises with the field, peaks at $w\tau=1$ and then falls. It remains to find how temperature changes this result when collisions restart the electrons from a thermal distribution.
